Near-Infrared Pyrometry of Sapphire Wafers: Susceptor Reading and Film Growth

**Definitions and conventions**

A pyrometer looks down at normal incidence on a stack of gas, film, sapphire wafer, gas gap and opaque susceptor. The algebra uses atomic units (ħ = 1), so ω is both angular frequency and photon energy. Numbers are in eV, nm and K. Fields vary as e^(−iωt), so Im ε > 0 means absorption. The vacuum wavenumber is q = ω/c.

A black body has the spectral radiance

B(ω,T) = ω³/(4π³c²) · 1/(e^(ω/k_BT) − 1).

At 950 nm the photon energy is 1.305 eV. At 1350 K this gives ω/k_BT ≈ 11.2, so the 1 in the denominator can be dropped (Wien limit) and B ∝ e^(−ω/k_BT).

Each layer i is in local thermal equilibrium at a uniform temperature T_i. The signal is

S = w_s B(T_s) + w_w B(T_w) + w_f B(T_f),

for susceptor, wafer and film. Each weight equals the fraction of light, sent in from the pyrometer side, that the layer absorbs. A transparent wafer therefore has a small weight, and it also lets the susceptor's light through. Together they let the pyrometer read the susceptor, provided the susceptor's emissivity is much larger than the fraction of light absorbed in the wafer and film.

**Why a film emits what it absorbs**

The film is thin enough for interference, so its emission must come from wave theory. Thermal currents at different depths are uncorrelated, with strength proportional to Im ε. The field at z of a unit source at z′ obeys

G″ + q²εG = −δ(z − z′),

with outgoing waves on both sides. The power flux in an outer medium of real index n is proportional to n|G|². The emissivity through the face z = 0 is therefore

e = C n ∫ Im ε(z′) |G(0,z′)|² dz′.

C is the same for every body, so one case fixes it. Take n = 1 and a very thick absorber with ε = 1 + iγ, γ → 0. It does not reflect, so it must emit as a black body. Here |G(0,z′)|² = e^(−qγz′)/(4q²), and the integral is γ/(4q²·qγ) = 1/(4q³). Hence C = 4q³.

Now send a wave of unit amplitude onto the same face. Outside, E = e^(inqz) + r e^(−inqz). For z > 0, a source at the face produces a field proportional to E, because both obey the same equation and are outgoing on the far side: G(z,0) = aE(z). Outside, G = a(1+r)e^(−inqz) by continuity. The delta function makes the slope jump by −1:

inq a(1−r) + inq a(1+r) = −1, so a = i/(2nq).

Thus |E(z)|² = 4n²q²|G(z,0)|².

The wave equation gives d/dz Im(E*E′) = −q² Im ε |E|², and the incident flux in this measure is nq. The absorptance is

A = (q/n)∫Im ε|E|²dz = 4q³n∫Im ε|G(z,0)|²dz.

This equals e if G(z,0) = G(0,z). To show that, multiply the equation for each of two sources by the other's field, subtract and integrate. The boundary terms cancel because both fields are outgoing, which leaves the symmetry. So e = A = 1 − R − T, separately for each side.

**The layered model**

For a film of index n_f and thickness d on sapphire of index n_s, define

r₁ = (1−n_f)/(1+n_f), r₂ = (n_f−n_s)/(n_f+n_s), p = e^(2iqn_fd).

Repeated reflections form a geometric series:

r = r₁ + (1−r₁²)r₂p/(1+r₁r₂p) = (r₁+r₂p)/(1+r₁r₂p).

The same series gives the reflection from below and the transmission:

r′ = −(r₂+r₁p)/(1+r₁r₂p),
t = [2/(1+n_f)]·[2n_f/(n_f+n_s)]·√p/(1+r₁r₂p).

Set R_t = |r|², R′ = |r′|² and T_t = n_s|t|². The film absorbs A_f = 1−R_t−T_t from above and A_f′ = 1−R′−T_t from below.

In the sapphire and the gap, powers are added instead of amplitudes. One pass through sapphire of thickness D transmits τ = e^(−αD). By Kirchhoff's law the slab emits 1−τ out of each side, per unit of black-body power in the beam. Let R_b be the reflectance of its back face and ρ that of the susceptor. Bounces in the gap give, seen from inside the sapphire,

R_g = R_b + (1−R_b)²ρ/(1−R_bρ).

The susceptor power entering the sapphire is (1−ρ)(1−R_b)/(1−R_bρ). It equals 1−R_g, because

1−R_g = (1−R_b)[1 − (1−R_b)ρ/(1−R_bρ)] = (1−R_b)(1−ρ)/(1−R_bρ).

A round trip in the sapphire multiplies power by R′τ²R_g. Summing round trips divides by N = 1−R′τ²R_g:

w_s = T_t τ(1−R_g)/N,
w_w = T_t(1−τ)(1+τR_g)/N,
w_f = A_f + T_tτ²R_gA_f′/N.

In w_w, the 1 is upward emission and τR_g is downward emission sent back up. Following incident light down through the stack gives the same three expressions as absorptances.

For the sum, the first two weights add to T_t(1−τ²R_g)/N. Adding w_f collects the T_t terms into T_t(N−T_tτ²R_g)/N, so

w_s + w_w + w_f = 1 − R_t − T_t²τ²R_g/N = 1 − R,

where R is the reflectance of the whole stack.

If nothing above the susceptor absorbs, then τ = 1, R′ = R_t and T_t = 1−R_t. The identity 1−ab = (1−a)+(1−b)−(1−a)(1−b) turns w_s into

1/w_s = 1/(1−R_t) + 1/(1−R_g) − 1.

The expression for 1−R_g has the same form, so

1/w_s = 1/(1−R_t) + 1/(1−R_b) + 1/(1−ρ) − 2.

**What the instrument displays**

With an emissivity setting η, the displayed temperature T_a satisfies

η e^(−ω/k_BT_a) = Σ w_i e^(−ω/k_BT_i).

Differentiate with η and the weights fixed, and let f_i be layer i's share of the signal:

∂T_a/∂T_i = f_i(T_a/T_i)².

This is the quantitative meaning of "reads the susceptor": f_s is close to 1.

The example uses rough, typical values for GaN growth on sapphire in nitrogen-rich gas. The susceptor is at 1350 K with emissivity 0.85. The sapphire is 430 µm thick, with index 1.75 and absorption 0.01 cm⁻¹. The gap is g = 80 µm, the gas conductivity κ = 0.08 W/(m K) and the conducted flux J = 3×10⁴ W/m². The wafer is cooler by

Jg/κ = 3×10⁴ × 80×10⁻⁶ / 0.08 = 30 K,

which puts it, and the film, at 1320 K.

For the bare wafer the weights are 0.7475 for the susceptor and 0.0005 for the wafer. With η set to their sum, 0.748, the reading is 1350.0 K. The susceptor supplies 99.95% of the signal.

Changing the wafer's absorption alone, and setting η = 1−R each time, isolates the cause. At 10 cm⁻¹ the reading is 1337.8 K, and at 100 cm⁻¹ it is 1320.4 K. The shares are equal at 15 cm⁻¹, found by numerical root finding, where αD ≈ 0.66.

**A transparent film changes the emissivity**

GaN of index 2.35 does not change whose temperature is read, but it does change R_t. At half-wave thickness, 202 nm, p = 1 and the bare reflectance returns. At quarter-wave thickness, 101 nm, p = −1 and R_t rises from 0.0744 to 0.2691. The lossless formula then gives

1/w_s = 1.3682 + 1.0804 + 1.1765 − 2 ≈ 1.625, so w_s ≈ 0.615.

For one source temperature T and a setting η = w₀, the display equation gives 1/T_a − 1/T = −(k_B/ω)ln(w/w₀), or

T_a − T = (k_BTT_a/ω) ln(w/w₀) ≈ (k_BT²/ω) ln(w/w₀).

The prefactor is 120 K and the logarithm is ln(0.6155/0.748) = −0.195. The linear estimate is −23.5 K and the full formula gives −23.1 K. This swing repeats every 202 nm of growth while the susceptor stays at 1350 K. A finite band slowly damps it: for a 10 nm flat band it is about 21 K near 4 µm and 16 K near 8 µm. A controller that held this reading constant would heat the susceptor by about 24 K at each minimum.

Setting η = 1−R from a simultaneous reflectance measurement at the same wavelength returns the reading to 1350.0 K. It removes the fringe but still gives the susceptor temperature, since it leaves the shares f_i unchanged.

The correction needs the whole reflectance. Suppose the susceptor is rough and the reflectometer misses the light it scatters. The instrument then sees the two wafer faces alone, and its 1−R falls from 0.8616 to 0.6904, a ratio of 0.801. The true emissivity ratio is about 0.823, if the change of angle on scattering is ignored and the power formula above is kept. With the setting calibrated on the bare wafer, the remaining error is 120 K × ln(0.823/0.801) ≈ 3 K.

**An absorbing film changes the source**

For a 4 µm film at 950 nm, the model gives:

10 cm⁻¹: fixed η 1340.7 K; η = 1−R 1349.8 K
100 cm⁻¹: fixed η 1341.2 K; η = 1−R 1348.4 K
1000 cm⁻¹: fixed η 1343.1 K; η = 1−R 1338.2 K
10000 cm⁻¹: fixed η 1333.7 K; η = 1−R 1320.5 K

The corrected reading moves from susceptor to film. The fixed-setting reading first rises, although more of the signal comes from the cooler film. The difference between the two readings is the emissivity effect: it goes from −9 K to +13 K as absorption raises the total emissivity from below its bare value to above it. A fixed-setting reading can thus hide the change of source. The fixed-η values belong to the fringe phase at exactly 4 µm: at 10 cm⁻¹ they run from about 1327 K at a neighbouring odd quarter-wave thickness to 1350 K at the next half-wave multiple, where the emissivity starts at its bare value. The corrected values change by at most 0.3 K with this phase.

A shorter wavelength makes the handover deliberate. A rough Varshni estimate for the GaN gap, 3.5 − 0.0009T²/(T+800) eV with T in K, gives 2.76 eV at 1320 K. Photons at 950 nm lie below it, while those at 405 nm (3.061 eV) lie above. With a rough absorption of 5×10⁴ cm⁻¹ and indices of 2.60 for GaN and 1.79 for sapphire, and with the sapphire absorption and susceptor emissivity kept at their 950 nm values, the corrected 405 nm reading is 1350.0 K without a film, 1337.2 K at 100 nm, 1326.6 K at 300 nm and 1320.2 K at 1000 nm. Root finding puts the halfway point at about 130 nm; it scales roughly as the inverse of the assumed absorption (about 70 nm at 10⁵ cm⁻¹, 320 nm at 2×10⁴ cm⁻¹). Before that thickness the short-wavelength instrument, too, reads mostly the susceptor.

The price is signal. At 1350 K the ratio of B at 3.061 eV to B at 1.305 eV is (3.061/1.305)³e^(−15.1) ≈ 4×10⁻⁶ per unit frequency, or about 2×10⁻⁵ in power for bands of equal width in wavelength, so stray light needs far tighter control.

**Bow, and what to do about it**

Suppose bow widens the gap from 80 to 120 µm at fixed flux and susceptor temperature. The wafer cools by 3×10⁴ × 40×10⁻⁶ / 0.08 = 15 K. With a 4 µm film absorbing 10 cm⁻¹ at 950 nm, the corrected near-infrared reading changes by −0.08 K. The response grows with the film's absorption: about −0.4 K at 50 cm⁻¹, a rough free-carrier value for doped hot GaN, and −1.4 K at 200 cm⁻¹. The 405 nm reading changes by −15 K.

Under these conditions, use the 950 nm channel to control the susceptor, with reflectance correction. Use a wavelength that the film absorbs to follow the growing surface, once the film is optically thick. Before then, estimate the wafer temperature from the gap, the gas conductivity and the flux. A constant offset between susceptor and wafer is safe only while the combination Jg/κ stays constant.

**How far real reactors depart from the model**

The parameters are in the range of nitride growth but are not data for a particular reactor. Hydrogen conducts heat several times better than nitrogen, so at equal flux and gap the offset is smaller by that factor. The formula Jg/κ assumes a gap much wider than the mean free path of the gas; at reduced pressure, temperature jumps at the two surfaces add to the offset. For nitrogen with a rough accommodation coefficient of 0.8 they add about 2 K at 300 mbar and 7 K at 100 mbar. Patterned or rough-backed wafers scatter light and fall outside the flat-face model.

Adding powers requires the instrument's band to average the fringes. Even then it is approximate, because paths of equal length through sapphire and gap still interfere; at quarter-wave thickness this lowers the emissivity from 0.6155 to about 0.613 and the fixed-η reading by about 0.5 K. Their spacing is λ²/(2n_sD) ≈ 0.6 nm in the sapphire but λ²/(2g) ≈ 5.6 nm in the gap, against an assumed 10 nm flat band. For smooth, parallel faces, averaging the coherent emissivity numerically over this band while the gap varies by half a wavelength gives a range of 5.6 K in the bare-wafer reading at fixed η. This size comes from the sharp band edges at this gap: near 90 µm the range is about 0.4 K, near 120 µm about 5 K, and for a Gaussian band of 10 nm full width it is below 0.01 K. Roughness or a gap that varies across the viewed spot would also reduce it.

Raising the film index by 0.05 lowers the quarter-wave reading, at fixed η, by a further 2.2 K. A black 900 K ceiling reflected by the stack adds 0.3 K at that thickness. The sapphire itself, with a rough conductivity of 8 W/(m K), has a temperature drop JD/κ_sap = 1.6 K. Infrared exchange across the gap, taking both surfaces as black beyond 5 µm and non-exchanging below, adds 56 W/(m² K) to the gas conductance κ/g = 1000 W/(m² K). At fixed total flux this would reduce the 30 K offset by about 5%. None of these corrections removes the main result for this example: the near-infrared reading, once corrected for reflectance, is nearly blind to a 15 K change of the wafer. At fixed η, with smooth faces and a narrow, sharp-edged band, interference in a changing gap can still move it by several kelvin.

Numbers in the example were calculated in double precision.
